\section*{Phonon–defect T-matrices and what the optical theorem can verify}

\section{A heated layer containing arsenic}

An indium phosphide photonic chip must carry away the heat made in its active region. Much of that heat travels as acoustic phonons, and an arsenic atom on a phosphorus site scatters them. The atom is heavier than the one it replaces, its bonds are softer, and the surrounding lattice relaxes. We want the resulting decay rate of a given phonon.

An obvious scheme is to compute force constants in a supercell with and without the defect, subtract them, and keep a cluster around the defect. A broadened sum over wave vectors then gives the host Green function, the T-matrix follows, and the optical theorem checks it. Two parts of this scheme can fail while the final check still succeeds. To see why, we first need the rate itself.

\section{From force constants to a decay rate}

Let \(M_0,\Phi_0\) be the host masses and harmonic force constants, and let \(\Delta M,\Delta\Phi\) be their changes. At angular frequency \(\omega\) the displacements obey
\begin{equation}
(\Phi_0+\Delta\Phi)u=\omega^2(M_0+\Delta M)u .
\end{equation}
Set \(w=M_0^{1/2}u\), multiply from the left by \(M_0^{-1/2}\), and move the mass change to the left:
\begin{align}
(D_0+V)w&=\omega^2w,\qquad D_0=M_0^{-1/2}\Phi_0M_0^{-1/2},\\
V&=M_0^{-1/2}(\Delta\Phi-\omega^2\Delta M)M_0^{-1/2}.
\end{align}
An incoming host mode \(\psi_q\) satisfies \((\omega^2-D_0)\psi_q=0\). The full solution with outgoing scattered waves is therefore
\begin{equation}
w=\psi_q+G_0Vw,\qquad G_0=(z-D_0)^{-1},\quad z=\omega^2+i0 .
\end{equation}
The sign of \(i0\) belongs to the time factor \(e^{-i\omega t}\): a source switched on slowly has \(\omega\to\omega+i0\). Define \(T\) by \(Vw=T\psi_q\). Acting with \(V\) on the solution gives \(T=V+VG_0T\), so
\begin{equation}
T=(1-VG_0)^{-1}V .
\end{equation}
If \(V\) vanishes outside a cluster, these matrices need only the cluster's coordinates.

Bloch modes are normalised to one cell: \(\psi_{q,i}=e_{s(i)}e^{i\mathbf k\cdot\mathbf r_i}\), where \(s(i)\) is the sublattice of atom \(i\) and \(e\) has unit norm over the cell. Let \(a(t)=\psi_q^\dagger w(t)/N\) be the mode amplitude in a crystal of \(N\) cells with one defect. Once the initial transient has died out, and before scattered waves return around the periodic crystal, the defect exerts the force \(-T\psi_qe^{-i\omega t}\). Projection gives
\begin{equation}
\ddot a+\omega^2a=-\frac{T_{qq}}N e^{-i\omega t},\qquad T_{qq}=\psi_q^\dagger T\psi_q .
\end{equation}
The drive is resonant, so try \(a=\beta te^{-i\omega t}\). Its second derivative is \(\beta(-2i\omega-\omega^2t)e^{-i\omega t}\). The terms in \(t\) cancel, leaving
\begin{equation}
-2i\omega\beta=-\frac{T_{qq}}N,\qquad \beta=-\frac{iT_{qq}}{2\omega N}.
\end{equation}
For \(xN\) dilute, uncorrelated defects, each driven by the surviving coherent wave, the linear growth exponentiates to \(\exp[-i(\omega+xT_{qq}/2\omega)t]\). Squaring the modulus gives the energy decay rate, and the real part gives the shift:
\begin{equation}
\frac1\tau=-\frac{x}{\omega}\operatorname{Im}T_{qq},\qquad
\delta\omega=\frac{x}{2\omega}\operatorname{Re}T_{qq}. \label{rate}
\end{equation}

A chain with unit masses and springs tests both factors by direct motion. Its host Green function is \(G_0(l)=Ae^{iq|l|}\), with \(q\) in inverse site spacings. At the source site,
\begin{equation}
(\omega^2-2)G_0(0)+2G_0(1)=2A(-\cos q+e^{iq})=2iA\sin q=1,
\end{equation}
since \(\omega^2=2-2\cos q\). Thus \(A=1/(2i\sin q)\). Take 1200 sites, \(q=\pi/3\) and \(\omega=1\). Increase one mass by 0.8 and weaken one adjoining spring by 0.3. On the two sites that the spring joins,
\begin{equation}
V=-0.3\begin{pmatrix}1&-1\\-1&1\end{pmatrix}-\begin{pmatrix}0.8&0\\0&0\end{pmatrix}.
\end{equation}
Per defect and multiplied by \(N\), time-stepped motion gives a decay rate of 0.6618 and a shift of \(-0.5231\). Equation~\eqref{rate} gives 0.6610 and \(-0.5224\).

The difference of 0.13\% comes from the time step \(\epsilon=0.1\). The stepped wave has frequency \(\Omega\) with \(\sin(\Omega\epsilon/2)=\omega\epsilon/2\), and the second difference of \(te^{-i\Omega t}\) replaces \(\omega\) in \(\beta\) by
\begin{equation}
\frac{\sin\Omega\epsilon}{\epsilon}=\omega\sqrt{1-\omega^2\epsilon^2/4}=0.99875\,\omega .
\end{equation}
This raises both measured slopes by 0.125\%.

\section{A check that cannot see the error}

For real \(\omega\), \(V\) is Hermitian. Its Dyson equation and the adjoint of that equation are
\begin{equation}
T=V+VG_0T,\qquad T^\dagger=V+T^\dagger G_0^\dagger V .
\end{equation}
Insert the second into \(T^\dagger G_0T\), then use \(VG_0T=T-V\) twice:
\begin{align}
T^\dagger G_0T&=VG_0T+T^\dagger G_0^\dagger VG_0T\nonumber\\
&=T-V+T^\dagger G_0^\dagger T-T^\dagger G_0^\dagger V\nonumber\\
&=T-T^\dagger+T^\dagger G_0^\dagger T .
\end{align}
The last line uses \(T^\dagger G_0^\dagger V=T^\dagger-V\). Hence
\begin{equation}
T-T^\dagger=T^\dagger(G_0-G_0^\dagger)T. \label{identity}
\end{equation}
Nothing here required \(G_0\) to describe the host. Any matrix for which \(T\) exists will do, so this identity tests the linear algebra and not the lattice physics.

A deliberately poor calculation shows the consequence. For a 1~THz phonon in the InP model below, use a \(12^3\) wave-vector mesh and \(z=\omega^2(1+0.1i)\). Equation~\eqref{identity} holds to \(1.3\times10^{-16}\), relative to the largest element of \(T\). Yet the forward rate and an independent sum over true final states differ by up to 44\% of the mean summed rate.

The mesh is too coarse. Its step is \(2\pi\sqrt3/(12a)=1.5\ \mathrm{nm^{-1}}\) for lattice constant \(a=0.587\) nm, while the longitudinal phonon at 1~THz has \(k=1.415\ \mathrm{nm^{-1}}\). More broadening would smooth the sum but would also mix in final states of the wrong frequency. The scheme needs an accurate on-shell Green function and final states that are found without it.

\section{Repairing the truncated force constants}

The other failure enters earlier. Moving a whole crystal costs no energy, so \(\sum_j\Delta\Phi_{ij}=0\) for a complete supercell. Suppose a bond with stiffness change \(\delta K\) crosses the cluster boundary. Truncation turns \(\frac12\delta K(u_i-u_j)^2\) into \(\frac12\delta Ku_i^2\), which ties atom \(i\) to a fixed point in space.

Rebuild the on-site blocks from the couplings that remain:
\begin{equation}
\Delta\Phi_{ii}\leftarrow-\sum_{j\ne i}\Delta\Phi_{ij}.
\end{equation}
This removes the crossing bond altogether, including its real change in stiffness, so the result can still depend on where the cluster ends. The sum need not be a symmetric \(3\times3\) matrix, so replace it by its symmetric part. A small translation error may then remain, and for \(m\) atoms a projection removes it:
\begin{equation}
\Delta\Phi\leftarrow P\Delta\Phi P,\qquad
P_{ij}=(\delta_{ij}-1/m)\mathbf 1_3 .
\end{equation}
The order matters. Projecting the raw matrix would couple each boundary atom to the average motion of the cluster, through a longer lever arm than the bond that was cut.

Low frequencies show what is at stake. In a long acoustic wave, \(u\) is a constant plus terms of order \(k\). The constant disappears on both sides of the repaired \(\Delta\Phi\), leaving a matrix element of order \(k^2\propto\omega^2\). The mass term is also proportional to \(\omega^2\). Repeated scattering keeps this order, because each outer \(V\) supplies at least one power of \(k\) and the static \(G_0\) is finite in three dimensions. The density of final states in the variable \(\omega^2\) grows as \(k^2dk/d(\omega^2)\propto\omega\). Therefore
\begin{equation}
\frac1\tau\propto\frac1\omega(\omega^2)^2\omega=\omega^4 .
\end{equation}
A broken translation rule leaves a constant matrix element instead, and the rate tends to \((1/\omega)\,\omega=\) constant.

For the longitudinal [100] mode, the repaired T-matrix gives an exponent of 4.01 between 0.1 and 0.2~THz. The unrepaired perturbation, treated to lowest order between 0.01 and 0.02~THz, gives 0.0002. Its defect would scatter even the longest waves at a finite rate.

\section{A Green function without broadening}

Use the phase convention
\begin{equation}
D_{st}(\mathbf k)=\sum_jD_{0s,jt}e^{i\mathbf k\cdot(\mathbf r_{jt}-\mathbf r_{0s})}.
\end{equation}
The Green function between cluster atoms \(i\) and \(j\) is then the zone average
\begin{equation}
G_{0,ij}=\left\langle e^{i\mathbf k\cdot(\mathbf r_i-\mathbf r_j)}
[z-D(\mathbf k)]^{-1}_{s(i)s(j)}\right\rangle_{\mathbf k}.
\end{equation}
Its integrand is periodic and, away from its poles, analytic in \(\mathbf k\). The poles on the constant-frequency surface can be avoided by moving the integration into complex wave vectors:
\begin{equation}
\tilde{\mathbf k}=\mathbf k-i\gamma\mathbf h(\mathbf k),\qquad
\mathbf h=\frac1{2a^2}\sum_{\mathbf R}\mathbf R\sin(\mathbf k\cdot\mathbf R).
\end{equation}
The sum covers the 12 shortest face-centred-cubic lattice vectors. They have \(R^2=a^2/2\), so \(\sum R_\alpha R_\beta=(12/3)(a^2/2)\delta_{\alpha\beta}=2a^2\delta_{\alpha\beta}\). Near the zone centre, therefore, \(\mathbf h\simeq\mathbf k\).

For small \(\gamma\), branch \(s\) contributes the denominator
\begin{equation}
z-\omega_s^2(\tilde{\mathbf k})\simeq
\omega^2-\omega_s^2(\mathbf k)+i\gamma\mathbf h\cdot\nabla_{\mathbf k}\omega_s^2 .
\end{equation}
The added imaginary part has the sign of \(+i0\) if \(\mathbf h\) points along increasing frequency on the surface. The integral is unchanged as \(\gamma\) grows, provided no pole is crossed. Periodicity removes boundary terms, and the change of variables multiplies the integrand by \(\det(1-i\gamma\,\partial\mathbf h/\partial\mathbf k)\).

This choice suits acoustic surfaces that are closed around the zone centre. The lowest acoustic frequency at the zone-boundary point L is 2.2~THz in the model, and the method is used only at 1.3~THz and below. Near or above the zone-boundary frequencies the surfaces can open or the velocity can reverse, and another deformation is needed.

With a \(36^3\) mesh at 1~THz, changing \(\gamma\) from 0.4 to 0.3 alters \(G_0\) by at most \(4.3\times10^{-5}\) of its largest element.

\section{Final states found independently}

The identity \(1/(y+i0)=\mathcal P(1/y)-i\pi\delta(y)\) gives, for the true host,
\begin{equation}
G_0-G_0^\dagger=-\frac{2\pi i}{N}\sum_{q'}\psi_{q'}\psi_{q'}^\dagger
\delta(\omega^2-\omega_{q'}^2). \label{spectral}
\end{equation}
Take the \(qq\) element of Eq.~\eqref{identity}. Its left side is \(2i\operatorname{Im}T_{qq}\), so
\begin{equation}
-\frac{x}{\omega}\operatorname{Im}T_{qq}
=\frac{\pi x}{\omega N}\sum_{q'}|T_{q'q}|^2\delta(\omega^2-\omega_{q'}^2).
\label{optical}
\end{equation}
The left side is loss from the forward wave, and the right side is energy arriving in the final modes. This is the physical optical theorem. Equation~\eqref{spectral}, which the poor Green function violated, is what gives it content.

To evaluate the right side without \(G_0-G_0^\dagger\), replace \(N^{-1}\sum_{\mathbf k}\) by \(\Omega(2\pi)^{-3}\int k^2dk\,d\hat n\), where \(\Omega=a^3/4\) is the cell volume. For each direction and acoustic branch, find the radius \(k_s\) at which \(\omega_s=\omega\). Integrating the delta function over \(k\) leaves the weight per unit solid angle
\begin{equation}
W_s(\hat n)=\frac{\Omega}{(2\pi)^3}
\frac{k_s^2}{\partial\omega_s^2/\partial k}.
\end{equation}
The radial slope is \(e^\dagger(\partial D/\partial k)e\), because \(e\) is a normalised eigenvector. The formula assumes one crossing per branch and direction, with positive slope.

On 1568 directions, the surface form of \(\operatorname{Im}G_0\) agrees with the contour result to \(4\times10^{-5}\) of its largest element at 1.0~THz and \(1.5\times10^{-6}\) at 1.3~THz. The two sides of Eq.~\eqref{optical}, compared for 362 incident modes, differ by at most \(4.4\times10^{-5}\) and \(1.5\times10^{-6}\) of the mean rate. These figures measure numerical consistency, not the accuracy of the force constants.

The optical theorem also cannot tell whether \(V\) describes the intended defect. A separate test inverts a defective 128-atom supercell directly at \(z=(2\pi\,\mathrm{THz})^2(1+0.3i)\). The cluster expression \(G_0+G_0TG_0\), with \(G_0\) summed over that supercell's own wave vectors, reproduces the inverse to \(2\times10^{-15}\) of its largest element. This confirms the mass weighting, phases and Dyson equation for the repaired cluster.

\section{Arsenic in indium phosphide}

The example uses a Keating valence force field in place of first-principles forces. With \(\mathbf r\) a bond vector and \(d\) its natural length,
\begin{equation}
E=\sum_{\rm bonds}\frac{3\alpha}{8d^2}(r^2-d^2)^2
+\sum_{\rm angles}\frac{3\beta}{8dd'}
\left(\mathbf r\cdot\mathbf r'+\frac{dd'}3\right)^2 .
\end{equation}
Rough, round constants are \(\alpha=38\), \(\beta=6\) N/m for In--P and 33, 5 N/m for In--As. An angle between unlike bonds takes the mean \(\beta\). The natural lengths are 0.2542 and 0.2620 nm. At fixed supercell volume the In--As bonds relax to 0.2598 nm, so the host holds them short of their natural length.

Replace 1\% of the phosphorus, which is \(2.0\times10^{20}\) arsenic atoms per cm\(^3\). For the longitudinal [100] mode at 1~THz, a 47-atom cluster, whose outer shell has a flaw discussed below, gives \(T_{qq}=(-22.19-0.2988i)\ \mathrm{ps^{-2}}\). With \(\omega=6.283\ \mathrm{ps^{-1}}\),
\begin{equation}
\frac1\tau=\frac{0.01\times0.2988}{6.283}\ \mathrm{ps^{-1}}
=4.76\times10^{-4}\ \mathrm{ps^{-1}}=0.476\ \mathrm{ns^{-1}} .
\end{equation}
The final-state sum also gives 0.476 ns\(^{-1}\). The lifetime is 2.1 ns, and at a group speed of 4.39 km/s the mean free path is 9.2 \(\mu\)m. Leaving out the alloy's own expansion, this cluster gives the frequency shift
\begin{equation}
\frac{\delta\omega}{2\pi}=\frac{0.01\times(-22.19)}{2(6.283)(2\pi)}\ \mathrm{THz}
=-2.8\ \mathrm{GHz}.
\end{equation}

This is not a converged fixed-volume shift. Holding the volume fixed compresses the whole host slightly, and a cluster captures only part of that. For a long wave, \(k=0.15\ \mathrm{nm^{-1}}\), whole supercells give \(\delta\omega/(x\omega)=-0.285\), while the 47-atom cluster gives \(-0.27\) when cut from the 128-atom supercell and \(-0.24\) when cut from a 3456-atom one. At 1~THz the latter cluster gives \(-2.6\) GHz.

Replacing \(T\) by \(V\) in the final-state sum gives the Born rate, 0.394 ns\(^{-1}\), which is 17\% lower. The Born forward amplitude gives no rate at all, because \(V_{qq}\) is real. In the full calculation only 7\% of the scattered energy enters the fastest acoustic sheet. The slower sheets offer more final states, but the separate effect of their matrix elements was not resolved.

Averaged over all modes on the 1~THz surface, the mass change alone gives 0.33 ns\(^{-1}\), the force change alone 0.15, and both together 0.61. The combined rate exceeds the sum, 0.48, so the two contributions cannot be treated as independent channels here. Interference between amplitudes and repeated scattering can both produce such an excess; the Born values, 0.29, 0.13 and 0.50, show that interference alone already gives an excess of 0.07. The force-only and combined values also carry the flaw described next, so 0.15 should not be read as the force contribution of an isolated arsenic atom. With 47 atoms cut from a 3456-atom supercell, the force-only and combined values are 0.09 and 0.52; with 191 atoms they are 0.09 and 0.57. The excess over the sum remains.

The least settled number is the cluster size. With the same relaxed supercell and host Green function, 17, 29 and 47 atoms give 0.424, 0.432 and 0.476 ns\(^{-1}\) for the example mode. The small first change did not signal convergence: the second is 10\%. Part of that second change is an artefact. The 128-atom supercell repeats after \((2a,2a,0)\), so the indium atoms at \((3,3,-1)a/4\) and \((-3,-3,-1)a/4\) from the arsenic become second neighbours through the periodic boundary, as do five equivalent pairs. The subtraction assigns each pair's force-constant change to the two atoms inside the cluster, where they are really \(2.1a\) apart. The two smaller clusters do not reach far enough for this to happen. Deleting these six couplings lowers the 47-atom rate from 0.476 to 0.461 ns\(^{-1}\).

Strain is the other source. Without misfit, the force changes would stop at the 17 atoms reached by the altered bonds and angles. The strain part also depends on the force field: the stiffness of a Keating bond along its length, proportional to \(3r^2-d^2\), rises on stretching, whereas real bonds usually soften.

In a 3456-atom supercell, clusters of 17, 29, 47, 87, 123 and 191 atoms give 0.418, 0.424, 0.445, 0.465, 0.493 and 0.514 ns\(^{-1}\), still rising, and the Born rate grows from 0.43 at a radius of 1.05 nm to 0.53 at 2.2 nm. The example rate, lifetime and mean free path are therefore unsettled by some tens of per cent even within the model. A quantitative calculation should enlarge the cluster and the supercell together, keeping opposite sides of the cluster out of force range across the boundary. The optical theorem holds for each truncated model and gives no warning of these errors. The direct inversion uses the same force changes, so it gives none either.

\section{What a real chip changes}

At 300~K, phonon--phonon scattering is a large omission in bulk. A rough estimate is \(2\gamma_G^2k_BT_L\omega^2/(Mv^2\omega_D)\), with lattice temperature \(T_L\), Gr\"uneisen parameter \(\gamma_G=1\), cell mass \(M\), the model's mean sound speed \(v=2.7\) km/s and the corresponding Debye frequency \(\omega_D\). It gives 6.4 ns\(^{-1}\), about 14 times the defect rate, so on this estimate, which is uncertain by a factor of order one, 1\% arsenic adds only some 7\% to the decay of this mode. In a 100 nm layer, a phonon moving straight across reaches the far side in \(100/4.39=23\) ps, long before the 2.1 ns defect lifetime. Unless the interfaces transmit it almost unchanged, they then matter more than these defects.

Arsenic fractions in device alloys can reach tens of per cent, far above the dilute case. Even at 1\% the mean spacing is about 1.7 nm, less than the 4.4 nm wavelength, so adding the rates relies on random, uncorrelated positions. The product of wave number and mean free path, \(1.3\times10^4\), shows that the wave remains well defined between scattering events, but it does not exclude correlations or overlapping strain fields.

The force field is too soft in shear at long wavelength: its elastic constant \(C_{44}\) is 35 GPa, against about 46 GPa measured. At the zone boundary it is too stiff: its transverse acoustic frequencies are 2.2~THz at L and 3.1~THz at X, against roughly 1.65 and 2.05~THz in real InP. This alters the slow sheets that receive most of the scattered energy, so the defect rates are illustrations and not predictions for real InP. The force field also omits long-range polar forces. A relative displacement \(s\) of the sublattices creates a polarisation \(Zes/\Omega\) and a longitudinal field \(-Zes/(\epsilon_0\epsilon_\infty\Omega)\). The restoring force adds \(Z^2e^2/(\epsilon_0\epsilon_\infty\mu\Omega)\) to the squared frequency, where \(\mu\) is the reduced mass. With rough values \(Z=2.5\) and \(\epsilon_\infty=9.6\), the longitudinal optical frequency rises from 10.49 to 11.55~THz; the model sits above real InP, whose transverse and longitudinal optical frequencies are about 9.1 and 10.3~THz. That sizes the omission for optical modes; its effect on the 1~THz rate was not calculated. A charged dopant would add a long-range perturbation that a small cluster cannot hold, whereas arsenic on a phosphorus site has the same valence as the atom it replaces. The numerical output lists the inputs, the chain test and the results for the 128-atom supercell.

\section*{Computed values}
\begin{verbatim}
Lattice constant: 0.587 nm
Masses In, P, As: 114.818, 30.974, 74.922 u
Host stretching, bending constants: 38.0, 6.0 N/m
In-As stretching, bending constants: 33.0, 5.0 N/m
Natural In-P, In-As bonds: 0.2542, 0.2620 nm
Relaxed In-As bond in supercell: 0.25984 nm
Supercell atoms, cluster atoms: 128, 47
As fraction of P sites: 0.01
As density: 1.9776e+20 cm^-3
LA [100] sound speed, lattice and elasticity: 4.4639, 4.4639 km/s
Lowest acoustic frequency at L: 2.2131 THz
Dyson vs direct inversion, relative error: 2.0222e-15
Two contours, relative difference of G0: 4.2633e-05
Im G0 contour vs surface at 1.0 THz, relative error: 4.3706e-05
Optical theorem at 1.0 THz, largest error / mean rate: 4.3997e-05
Im G0 contour vs surface at 1.3 THz, relative error: 1.4802e-06
Optical theorem at 1.3 THz, largest error / mean rate: 1.4321e-06
Poor G0: matrix identity error: 1.3168e-16
Poor G0: forward vs summed rate, largest error / mean: 0.44328
Chain decay rate, motion and T-matrix: 0.66178, 0.66095 (K=M=1)
Chain shift, motion and T-matrix: -0.52310, -0.52244 (K=M=1)
Rate exponent between 0.1 and 0.2 THz: 4.0111
Born exponent 0.01-0.02 THz, translation rule broken: 0.00020231
Example mode frequency: 1 THz
Example mode wave number: 1.415 nm^-1
Example mode group speed: 4.3939 km/s
T_qq real, imaginary: -22.18777, -0.29879 ps^-2
Rate from forward amplitude: 0.47554 ns^-1
Rate from final-state sum: 0.47557 ns^-1
Rate in Born approximation: 0.39419 ns^-1
Lifetime against defects: 2.1029 ns
Mean free path against defects: 9.2397 um
Frequency shift: -2.8101 GHz
Share scattered into the fastest (LA-like) sheet: 0.072628
Surface-mean rate, full defect: 0.61041 ns^-1
Surface-mean rate, mass change only: 0.32645 ns^-1
Surface-mean rate, force change only: 0.15034 ns^-1
Example rate with 17-atom cluster: 0.42407 ns^-1
Example rate with 29-atom cluster: 0.43233 ns^-1
Example rate with 47-atom cluster: 0.47554 ns^-1
Rough inputs: 300.0 K, Grueneisen 1.0, Born charge 2.5 e, eps_inf 9.6
Debye mean sound speed: 2.7106 km/s
Neglected anharmonic rate, rough: 6.4352 ns^-1
Optical frequency without polar forces: 10.491 THz
LO frequency with polar forces, rough: 11.55 THz
Wave number times mean free path: 13074
\end{verbatim}
